**Alternating terraces in step flow: relaxation to the ratio 1:4**

Terraces A and B, of widths a and b, send fractions p_A = 0.9 and p_B = 0.6 of their adatoms to the ascending step. With α = 2p_A − 1 and β = 2p_B − 1, the widths relax to a:b = β:α = 1:4, and the deviation falls as exp[−(α+β)θ], where θ is the number of deposited layers. The program asserts this law and the final ratio against random deposition of individual atoms, which gives a mean b/a of 3.970 between 8 and 20 layers. It also asserts that a terrace closes for the fractions 0.9 and 0.4, and for 0.1 and 0.4 when started off balance. For a ring of unequal pairs, it compares the derived mode equation with eigenvalues of a matrix built from the step speeds; the slowest mode of ten pairs decays over 55.2 layers. A finite-volume diffusion solution confirms how the fractions depend on terrace width when the kinetic length L is finite. With rough values for GaN(0001) epitaxy and an assumed L of 1000 nm, finite diffusion changes b/a to 4.145, and step repulsion brings it back to 4.083.

## Program and output

```python
# Result under test: on a staircase with alternating terraces A and B that send
# fixed fractions p_A = 0.9 and p_B = 0.6 of their adatoms to the ascending step,
# with no desorption, the widths a and b relax to a:b = 1:4 as exp(-layers).
# alpha = 2 p_A - 1, beta = 2 p_B - 1, pair width S = a + b is conserved.
# Steps descend towards +x; the ascending step of a terrace lies behind it.
# L = D/k_up + D/k_down is the kinetic length of a terrace (D: diffusion
# coefficient, k: attachment rates). Lengths in nm, energies in eV, coverage in
# layers (ML). Material values are rough and typical of GaN(0001) epitaxy.
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.linalg import expm, solve_banded
from scipy.optimize import brentq

p_A, p_B = 0.9, 0.6
alpha, beta = 2 * p_A - 1, 2 * p_B - 1
S, a_start, F = 60.0, 30.0, 0.5


def width_law(layers, start, fa, fb):
    al, be = 2 * fa - 1, 2 * fb - 1
    rest = be * S / (al + be)
    return rest + (start - rest) * np.exp(-(al + be) * layers)


def deposit(fa, fb, start, layers, seed, per_layer=400000, batch=2000):
    """Drop atoms at random, let each choose a step, and move the steps."""
    rng = np.random.default_rng(seed)
    x = np.array([0.0, start])
    frac = np.array([fa, fb])
    history = [start]
    for _ in range(int(round(layers * per_layer / batch))):
        landing = (rng.random(batch) * S - x[0]) % S
        terrace = (landing >= x[1] - x[0]).astype(int)
        goes_up = rng.random(batch) < frac[terrace]
        step = np.where(goes_up, terrace, 1 - terrace)
        x += np.bincount(step, minlength=2) * S / per_layer
        history.append(x[1] - x[0])
        if not 0 < history[-1] < S:
            break
    return np.arange(len(history)) * batch / per_layer, np.array(history)


# Relaxation and final ratio from random deposition
theta, width = deposit(p_A, p_B, a_start, 20, 1)
a_sim_1 = width[np.argmin(abs(theta - 1))]
a_law_1 = width_law(1.0, a_start, p_A, p_B)
assert abs(a_sim_1 - a_law_1) < 0.4      # counting noise about 0.1 nm
a_mean = width[theta >= 8].mean()
ratio_sim = (S - a_mean) / a_mean
assert abs(ratio_sim - alpha / beta) < 0.06
theta2, width2 = deposit(p_A, p_B, 3.0, 1, 2)
assert abs(width2[-1] - width_law(1.0, 3.0, p_A, p_B)) < 0.4

# Failure cases: one fraction below one half, then both
t_close, w_close = deposit(0.9, 0.4, a_start, 5, 3)
close_law = brentq(lambda t: width_law(t, a_start, 0.9, 0.4), 0, 5)
assert w_close[-1] <= 0 and abs(t_close[-1] - close_law) < 0.05
t_run, w_run = deposit(0.1, 0.4, 15.0, 6, 4)
run_law = brentq(lambda t: width_law(t, 15.0, 0.1, 0.4) - S, 0, 6)
assert w_run[-1] >= S and abs(t_run[-1] - run_law) < 0.12


# Rings of many pairs, with the matrix built from the step speeds
def ring_matrix(pairs, fa, fb):
    p = np.tile([fa, fb], pairs)
    columns = []
    for unit in np.eye(2 * pairs):
        speed = p * unit + np.roll((1 - p) * unit, 1)
        columns.append(np.roll(speed, -1) - speed)
    return np.array(columns).T


pairs = 10
M = ring_matrix(pairs, p_A, p_B)
eigen = np.linalg.eigvals(M)
for j in range(pairs):
    phi = 2 * np.pi * j / pairs
    const = ((1 + alpha * beta) / 2 * (1 - np.cos(phi))
             - 0.5j * (alpha + beta) * np.sin(phi))
    for root in np.roots([1, alpha + beta, const]):
        assert np.min(abs(eigen - root)) < 1e-8
real_parts = np.sort(eigen.real)[::-1]
assert abs(real_parts[0]) < 1e-10 and real_parts[1] < -1e-3
slow_rate = -real_parts[1]
long_ring = np.sort(np.linalg.eigvals(ring_matrix(40, p_A, p_B)).real)[::-1]
long_law = -alpha * beta * (2 * np.pi / 40) ** 2 / (4 * (alpha + beta))
assert abs(long_ring[1] / long_law - 1) < 0.03   # next order in phase squared

rng = np.random.default_rng(5)
w = 1 + 0.1 * rng.uniform(-1, 1, 2 * pairs)
w *= S / 2 / w.mean()
w_first = w.copy()
advance = expm(0.5 * M)
smallest = w.min()
for n in range(400):
    w = advance @ w
    smallest = min(smallest, w.min())
    if n == 9:
        ratios_5 = w[1::2] / w[0::2]
assert smallest > 0
w_end = expm(1000 * M) @ w_first
assert np.max(abs(w_end[1::2] / w_end[0::2] - alpha / beta)) < 1e-4
assert np.max(abs(w_end[0::2] - beta * S / (alpha + beta))) < 1e-3

# Rough material values
T, height, spacing, attempt = 1000.0, 0.26, 0.32, 1e13
E_diff, E_adatom, E_des, line_site, repulsion = 0.4, 0.9, 2.5, 0.2, 0.1
L = 1000.0
kT = k_B * T / q_e
D = spacing ** 2 * attempt / 4 * np.exp(-E_diff / kT)
site_area = np.sqrt(3) / 2 * spacing ** 2
cov_eq = np.exp(-E_adatom / kT)


def terrace(width, frac, length, edge_up=0.0, edge_down=0.0, cells=200):
    """Finite-volume diffusion: currents to both steps and excess coverage."""
    h = width / cells
    r_up = length * (1 - frac) + h / 2
    r_down = length * frac + h / 2
    band = np.zeros((3, cells))
    band[0, 1:] = band[2, :-1] = -1 / h
    band[1] = 2 / h
    band[1, 0] = 1 / h + 1 / r_up
    band[1, -1] = 1 / h + 1 / r_down
    rhs = np.full(cells, F * h / D)
    rhs[0] += edge_up / r_up
    rhs[-1] += edge_down / r_down
    cov = solve_banded((1, 1), band, rhs)
    return (D * (cov[0] - edge_up) / r_up,
            D * (cov[-1] - edge_down) / r_down, cov)


def fraction_law(width, frac, length):
    return 0.5 + (frac - 0.5) / (1 + width / length)


for length in (L, 100.0, 10.0):
    for wid, fr in ((12.0, p_A), (48.0, p_B)):
        up, down, _ = terrace(wid, fr, length)
        assert abs(up + down - F * wid) < 1e-6 * F * wid
        assert abs(up / (F * wid) - fraction_law(wid, fr, length)) < 1e-4


def step_potential(a):
    return 2 * repulsion * site_area * (1 / a ** 3 - 1 / (S - a) ** 3)


def width_rate(a, length, with_repulsion, cells=200):
    d = cov_eq * step_potential(a) / kT if with_repulsion else 0.0
    up_A, down_A, _ = terrace(a, p_A, length, d, -d, cells)
    up_B, down_B, _ = terrace(S - a, p_B, length, -d, d, cells)
    return (up_B + down_A) - (up_A + down_B)


def steady_law(length):
    def balance(a):
        return (beta * (S - a) / (1 + (S - a) / length)
                - alpha * a / (1 + a / length))
    return brentq(balance, 1.0, 30.0)


a_L = steady_law(L)
a_short = steady_law(100.0)
for length, value in ((L, a_L), (100.0, a_short)):
    numeric = brentq(width_rate, 3.0, 30.0, args=(length, False))
    assert abs(numeric - value) < 2e-3
a_full = brentq(width_rate, 3.0, 30.0, args=(L, True))
a_fine = brentq(width_rate, 3.0, 30.0, args=(L, True, 400))
ratio_full, ratio_fine = (S - a_full) / a_full, (S - a_fine) / a_fine
assert abs(ratio_full - ratio_fine) < 1e-3

a_end = beta * S / (alpha + beta)
b_end = S - a_end
d_cov = 2 * cov_eq * step_potential(a_end) / kT
exchange = D * d_cov * (1 / (L + a_end) + 1 / (L + b_end))
shift_estimate = 2 * exchange / (F * (alpha + beta))
assert abs((a_full - a_L) / shift_estimate - 1) < 0.2  # first-order estimate

_, _, cov_B = terrace(b_end, p_B, L)
cov_simple = F * b_end * L * p_B * (1 - p_B) / D
assert abs(cov_B.mean() / cov_simple - 1) < 0.05   # corrections of order b/L
supersat = cov_B.max() / cov_eq
drive = kT * np.log1p(supersat)
barrier = np.pi * (line_site / spacing) ** 2 * site_area / drive
life = np.exp(E_des / kT) / attempt
loss = (cov_eq + cov_B.mean()) / life / F
near = brentq(lambda t: (S / width_law(t, a_start, p_A, p_B) - 1)
              - 0.99 * alpha / beta, 0, 20)
v_0 = F * (p_A * a_end + (1 - p_B) * b_end)
v_1 = F * (p_B * b_end + (1 - p_A) * a_end)
assert abs(v_0 - v_1) < 1e-10

print(f"fractions p_A, p_B: {p_A}, {p_B}; alpha, beta: {alpha:.1f}, {beta:.1f}")
print(f"pair width {S:.0f} nm, start a = {a_start:.0f} nm, flux {F} ML/s")
print(f"layer height {height} nm, miscut {np.degrees(np.arctan(2*height/S)):.3f} deg")
for t in (0, 1, 2, 3, 5):
    a = width_law(t, a_start, p_A, p_B)
    print(f"after {t} ML: a = {a:.2f} nm, b = {S-a:.2f} nm, b/a = {S/a-1:.3f}")
print(f"final widths a, b: {a_end:.2f}, {b_end:.2f} nm; b/a = {b_end/a_end:.3f}")
print(f"final speeds of the two steps: {v_0:.2f}, {v_1:.2f} nm/s")
print(f"relaxation: {1/(alpha+beta):.2f} ML = {1/(F*(alpha+beta)):.2f} s")
print(f"ratio within 1% of final: {near:.2f} ML = {near/F:.1f} s")
print(f"thickness grown by then: {near*height:.2f} nm")
print(f"random deposition, a at 1 ML: {a_sim_1:.2f} nm (law {a_law_1:.2f} nm)")
print(f"random deposition, mean b/a from 8 to 20 ML: {ratio_sim:.3f}")
print(f"fractions 0.9, 0.4: A closes at {t_close[-1]:.2f} ML (law {close_law:.2f})")
print(f"fractions 0.1, 0.4, a = 15 nm: B closes at {t_run[-1]:.2f} ML (law {run_law:.2f})")
print(f"ring of {pairs} pairs, slowest decay: {slow_rate:.4f} per ML")
print(f"its relaxation: {1/slow_rate:.1f} ML")
print(f"ring disturbed by up to 10%: smallest width {smallest:.2f} nm")
print(f"its b/a range after 5 ML: {ratios_5.min():.2f} to {ratios_5.max():.2f}")
print(f"its largest |b/a - 4| after 1000 ML: {np.max(abs(w_end[1::2]/w_end[0::2]-4)):.1e}")
print(f"temperature {T:.0f} K, kT = {kT:.4f} eV, lattice spacing {spacing} nm")
print(f"diffusion barrier {E_diff} eV, attempt rate {attempt:.0e} 1/s")
print(f"diffusion coefficient {D:.2e} nm2/s")
print(f"assumed kinetic length L = {L:.0f} nm")
print(f"largest extra attachment barrier implied: {kT*np.log(L*p_A/spacing):.2f} eV")
print(f"actual fractions at final widths: {fraction_law(a_end,p_A,L):.4f}, "
      f"{fraction_law(b_end,p_B,L):.4f}")
print(f"b/a with finite diffusion, L = 1000 nm: {S/a_L-1:.3f}")
print(f"b/a with finite diffusion, L = 100 nm: {S/a_short-1:.3f}")
print(f"step repulsion coefficient {repulsion} eV nm")
print(f"repulsion widens A by {a_full-a_L:.3f} nm (estimate {shift_estimate:.3f} nm)")
print(f"b/a with finite diffusion and repulsion: {ratio_full:.3f}")
print(f"mesh shift of this ratio, 200 to 400 cells: {abs(ratio_fine-ratio_full):.1e}")
print(f"adatom formation energy {E_adatom} eV, equilibrium coverage {cov_eq:.2e} ML")
print(f"largest excess coverage on B: {cov_B.max():.2e} ML")
print(f"supersaturation on B: {100*supersat:.1f} %")
print(f"step line energy {line_site} eV per site")
print(f"island nucleation barrier: {barrier:.1f} eV = {barrier/kT:.0f} kT")
print(f"desorption energy {E_des} eV, adatom lifetime {life:.2f} s")
print(f"desorbed share of the flux: {100*loss:.3f} %")
print(f"adatoms swept up by moving steps, share: {100*(cov_eq+cov_B.max()):.4f} %")
print("no test failed")
```

Output:

```
fractions p_A, p_B: 0.9, 0.6; alpha, beta: 0.8, 0.2
pair width 60 nm, start a = 30 nm, flux 0.5 ML/s
layer height 0.26 nm, miscut 0.497 deg
after 0 ML: a = 30.00 nm, b = 30.00 nm, b/a = 1.000
after 1 ML: a = 18.62 nm, b = 41.38 nm, b/a = 2.222
after 2 ML: a = 14.44 nm, b = 45.56 nm, b/a = 3.156
after 3 ML: a = 12.90 nm, b = 47.10 nm, b/a = 3.653
after 5 ML: a = 12.12 nm, b = 47.88 nm, b/a = 3.950
final widths a, b: 12.00, 48.00 nm; b/a = 4.000
final speeds of the two steps: 15.00, 15.00 nm/s
relaxation: 1.00 ML = 2.00 s
ratio within 1% of final: 5.23 ML = 10.5 s
thickness grown by then: 1.36 nm
random deposition, a at 1 ML: 18.80 nm (law 18.62 nm)
random deposition, mean b/a from 8 to 20 ML: 3.970
fractions 0.9, 0.4: A closes at 1.53 ML (law 1.53)
fractions 0.1, 0.4, a = 15 nm: B closes at 2.79 ML (law 2.77)
ring of 10 pairs, slowest decay: 0.0181 per ML
its relaxation: 55.2 ML
ring disturbed by up to 10%: smallest width 10.93 nm
its b/a range after 5 ML: 3.77 to 4.18
its largest |b/a - 4| after 1000 ML: 1.7e-09
temperature 1000 K, kT = 0.0862 eV, lattice spacing 0.32 nm
diffusion barrier 0.4 eV, attempt rate 1e+13 1/s
diffusion coefficient 2.47e+09 nm2/s
assumed kinetic length L = 1000 nm
largest extra attachment barrier implied: 0.68 eV
actual fractions at final widths: 0.8953, 0.5954
b/a with finite diffusion, L = 1000 nm: 4.145
b/a with finite diffusion, L = 100 nm: 5.524
step repulsion coefficient 0.1 eV nm
repulsion widens A by 0.143 nm (estimate 0.131 nm)
b/a with finite diffusion and repulsion: 4.083
mesh shift of this ratio, 200 to 400 cells: 2.1e-11
adatom formation energy 0.9 eV, equilibrium coverage 2.91e-05 ML
largest excess coverage on B: 2.40e-06 ML
supersaturation on B: 8.2 %
step line energy 0.2 eV per site
island nucleation barrier: 16.0 eV = 185 kT
desorption energy 2.5 eV, adatom lifetime 0.40 s
desorbed share of the flux: 0.016 %
adatoms swept up by moving steps, share: 0.0032 %
no test failed
```
